# Square-Root Growth of Coated Depth in Deep, Narrow Pores: a program that tests the result

```python
"""
Coating of a long cylindrical pore by a self-limiting precursor.
Result under test: deep in the pore, L = d*sqrt(2*X/3), where
  L = coated depth (adsorbed amount / sites per unit pore length),
  d = pore diameter,
  X = molecules striking unit mouth area / wall sites per unit wall area.
With sticking probability beta*(1-coverage), and u = beta times the
local value of X, the depth is
  L = lam*sqrt(2*(u-1+exp(-u))), lam = d/sqrt(3*beta),
with u taken just inside the mouth. A diffusion estimate of the mouth
resistance gives
  X = u/beta + 2*L/d.
The term 2*L/d is too low: the resistance beyond the diffusion and
sticking terms is larger, and its ratio to L/d grows with depth.
Particle simulations use d = 1; the finite-difference model uses lam = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def reduced_depth(u):
    """Coated depth divided by lam."""
    return np.sqrt(max(0.0, 2.0 * (u + np.expm1(-u))))


def reduced_half_depth(u):
    """Depth of half coverage divided by lam."""
    if u <= np.log(2.0):
        return 0.0
    return quad(lambda y: 1.0 / reduced_depth(y), np.log(2.0), u,
                limit=200)[0]


def depth_with_mouth(exposure, beta):
    """Return L/d and u for reduced exposure X."""
    lam = 1.0 / np.sqrt(3.0 * beta)
    u = brentq(lambda y: y / beta + 2.0 * lam * reduced_depth(y)
               - exposure, 0.0, beta * exposure)
    return lam * reduced_depth(u), u


# Kinetic averages in units with mass = temperature = 1.
mean_speed_unit = np.sqrt(8.0 / np.pi)
flux_unit = quad(lambda v: v * np.exp(-v*v/2) / np.sqrt(2*np.pi),
                 0, np.inf)[0]
inverse_speed = (quad(lambda v: v**2 * np.exp(-v*v/2), 0, np.inf)[0]
                 / quad(lambda v: v**3 * np.exp(-v*v/2), 0, np.inf)[0])
assert abs(flux_unit - mean_speed_unit / 4) < 1e-8
assert abs(inverse_speed - 1 / mean_speed_unit) < 1e-8

# Cosine emission, integrated in angles about the wall normal.
points = 1500
normal = ((np.arange(points) + 0.5) / points)[:, None]
angle = ((np.arange(points) + 0.5) * np.pi / (2 * points))[None, :]
axial = np.sqrt(1 - normal**2) * np.sin(angle)
chord = normal / (1 - axial**2)
mean_chord = np.mean(2 * normal * chord)
mean_square_hop = np.mean(2 * normal * (chord * axial)**2)
diffusivity_factor = mean_square_hop / (2 * mean_chord)
# Midpoint error is first order at the integrable grazing singularity.
assert abs(mean_chord - 1) < 0.005
assert abs(mean_square_hop - 2 / 3) < 0.005
assert abs(diffusivity_factor - 1 / 3) < 0.005


def entry_positions(count):
    """First wall hit of molecules entering through the mouth."""
    radius = 0.5 * np.sqrt(rng.random(count))
    phi = 2 * np.pi * rng.random(count)
    cosine_squared = rng.random(count)
    across = (-radius * np.cos(phi)
              + np.sqrt(0.25 - (radius * np.sin(phi))**2))
    return across * np.sqrt(cosine_squared / (1 - cosine_squared))


def wall_hops(count):
    """Axial displacement between consecutive wall hits."""
    cosine_squared = rng.random(count)
    along = (np.sqrt(1 - cosine_squared)
             * np.sin(2 * np.pi * rng.random(count)))
    return np.sqrt(cosine_squared) * along / (1 - along**2)


def crossing_fraction(length, count):
    """Fraction reaching the far end before returning to the mouth."""
    position = entry_positions(count)
    crossed = 0
    while position.size:
        crossed += np.count_nonzero(position >= length)
        position = position[(position >= 0) & (position < length)]
        position = position + wall_hops(position.size)
    return crossed / count


crossing = []
for length in (10, 20, 40):
    simulated = crossing_fraction(length, 80000)
    predicted = 1 / (1 + 0.75 * length)
    crossing.append((length, simulated, predicted))
    # Covers sampling noise and the approximate end resistance.
    assert abs(simulated / predicted - 1) < 0.12


def fill_pore(beta, marks, sites=1000, population=500):
    """Track molecules and the sites they consume in a bare pore."""
    cell_length, cells = 0.5, 240
    capacity = 4 * sites * cell_length
    filled = np.zeros(cells)
    position = entry_positions(population)
    entered = population
    depths = []
    while len(depths) < len(marks):
        cell = np.minimum((position / cell_length).astype(int), cells - 1)
        free = 1 - filled[cell] / capacity
        stuck = rng.random(population) < beta * free
        filled += np.bincount(cell[stuck], minlength=cells)
        position = position + wall_hops(population)
        finished = stuck | (position < 0)
        number = np.count_nonzero(finished)
        position[finished] = entry_positions(number)
        entered += number
        if entered >= sites * marks[len(depths)]:
            depths.append(filled.sum() / (4 * sites))
    return depths


particle_rows = []
particle_marks = (100, 400)
for beta in (0.1, 0.3):
    for exposure, simulated in zip(particle_marks,
                                   fill_pore(beta, particle_marks)):
        predicted = depth_with_mouth(exposure, beta)[0]
        particle_rows.append((beta, exposure, simulated, predicted))
        # Covers the diffusion approximation, whose error is not confined
        # to the mouth, and the molecules in transit, which the formula
        # neglects.
        assert abs(simulated / predicted - 1) < 0.08
assert abs(particle_rows[3][2] / particle_rows[1][2] - 1) < 0.05


def simulate_continuum(mouth, marks):
    """Evolve gas and coverage, retaining a small stored-gas term."""
    spacing, step, gas_ratio, nodes = 0.05, 0.01, 1e-4, 400
    x = spacing * np.arange(nodes + 1)
    gas, free = np.zeros(nodes), np.ones(nodes)
    matrix = np.full((3, nodes), -1.0)
    time, exposure, results = 0.0, 0.0, []
    storage = gas_ratio / step
    while len(results) < len(marks):
        inlet = mouth(time + step / 2)
        matrix[1] = 2 + spacing**2 * (free + storage)
        source = spacing**2 * storage * gas
        source[0] += inlet
        gas = solve_banded((1, 1), matrix, source, check_finite=False)
        free *= np.exp(-step * gas)
        exposure += step * inlet
        time += step
        if exposure >= marks[len(results)]:
            coverage = np.r_[1 - np.exp(-exposure), 1 - free]
            depth = spacing * (coverage.sum() - coverage[0] / 2)
            half = np.interp(-0.5, -coverage, x)
            results.append((exposure, depth, half))
    return results


continuum_rows = []
for name, mouth in (("steady", lambda t: 1.0),
                    ("varying", lambda t: 1 + 0.8 * np.sin(t))):
    for u, depth, half in simulate_continuum(mouth, (0.2, 5, 50)):
        predicted = reduced_depth(u)
        predicted_half = reduced_half_depth(u)
        # Time stepping is first order with step 0.01.
        assert abs(depth / predicted - 1) < 0.015
        assert abs(half - predicted_half) < 0.05
        continuum_rows.append((name, u, depth, predicted,
                               half, predicted_half))

# Worked example: round model parameters, in eV, angstrom and seconds.
# Depths and required exposures are those of the diffusion formula, which
# somewhat overestimates the depth.
diameter = 1000.0
temperature = 0.04
mass_number = 100.0
pressure = 1e-10
site_density = 0.04
sticking = 0.01
collision_diameter = 7.0
mass_energy = mass_number * const.atomic_mass * const.c**2 / const.e
light_speed = const.c * 1e10
speed = light_speed * np.sqrt(8 * temperature / (np.pi * mass_energy))
density = pressure / temperature
impingement = density * speed / 4
diffusivity = diameter * speed / 3
free_path = 1 / (np.sqrt(2) * np.pi * collision_diameter**2 * density)
stored_ratio = density * diameter / (4 * site_density)
front_width = diameter / np.sqrt(3 * sticking)
pressure_to_pa = const.e / 1e-30
assert free_path > 100 * diameter
assert stored_ratio < 0.001

print(f"Mean chord / diameter: {mean_chord:.4f}")
print(f"Mean square hop / diameter^2: {mean_square_hop:.4f}")
print(f"D / (diameter*mean speed): {diffusivity_factor:.4f}")
print("Saturated tube: L/d, crossing fraction simulated, formula")
for row in crossing:
    print(f"  {row[0]:d}  {row[1]:.4f}  {row[2]:.4f}")
print("Particle filling: beta, X, L/d simulated, L/d formula")
for row in particle_rows:
    print(f"  {row[0]:.1f}  {row[1]:d}  {row[2]:.3f}  {row[3]:.3f}")
print("Continuum: inlet, u, L/lam numerical, formula,")
print("  half-coverage depth/lam numerical, formula")
for row in continuum_rows:
    print(f"  {row[0]} {row[1]:.2f} {row[2]:.4f} {row[3]:.4f}"
          f" {row[4]:.3f} {row[5]:.3f}")
print(f"Pore diameter: {diameter:.0f} angstrom")
print(f"Temperature as energy: {temperature:.3f} eV")
print(f"Molecular mass: {mass_number:.0f} atomic mass units")
print(f"Molecular rest energy: {mass_energy:.5e} eV")
print(f"Mouth pressure: {pressure:.2e} eV/angstrom^3")
print(f"Site density: {site_density:.3f} angstrom^-2")
print(f"Initial sticking probability: {sticking:.3f}")
print(f"Collision diameter: {collision_diameter:.1f} angstrom")
print(f"Mean speed: {speed:.4e} angstrom/s")
print(f"Gas density: {density:.3e} angstrom^-3")
print(f"Impingement: {impingement:.2f} angstrom^-2 s^-1")
print(f"Diffusivity: {diffusivity:.4e} angstrom^2/s")
print(f"Mean free path: {free_path:.3e} angstrom")
print(f"Stored gas / wall capacity scale: {stored_ratio:.3e}")
print(f"Penetration length lam: {front_width:.1f} angstrom")
print("Pulse s, exposure eV s/angstrom^3, X, u inside mouth")
print("  then root-law L, corrected L, half-coverage depth (angstrom),")
print("  local exponent, captured fraction")
for duration in (0.001, 0.01, 0.1, 0.4, 1.6):
    X = impingement * duration / site_density
    depth, u = depth_with_mouth(X, sticking)
    change = 1e-4 * X
    slope = (depth_with_mouth(X + change, sticking)[0]
             - depth_with_mouth(X - change, sticking)[0]) / (2 * change)
    root_depth = diameter * np.sqrt(2 * X / 3)
    half = front_width * reduced_half_depth(u)
    print(f"  {duration:.3f} {pressure*duration:.2e} {X:.1f} {u:.3f}")
    print(f"    {root_depth:.0f} {diameter*depth:.0f} {half:.0f}"
          f" {slope*X/depth:.3f} {4*slope:.4f}")
    if duration == 0.4:
        main_depth = depth * diameter
        main_exposure = pressure * duration

target = 100.0
needed_X = brentq(lambda X: depth_with_mouth(X, sticking)[0] - target,
                  1000, 50000)
terms = (1.5 * target**2, 2 * target, 1 / sticking)
assert abs(needed_X / sum(terms) - 1) < 1e-8
needed_exposure = needed_X * site_density * pressure / impingement
print(f"0.4 s pulse, corrected depth: {main_depth*1e-4:.3f} micrometre")
print(f"0.4 s pulse, exposure: {main_exposure*pressure_to_pa:.3f} Pa s")
print(f"X for L/d = {target:.0f}: {needed_X:.1f}")
print(f"  diffusion, mouth, sticking terms: {terms[0]:.1f}"
      f" {terms[1]:.1f} {terms[2]:.1f}")
print(f"Exposure for that depth: {needed_exposure:.4e} eV s/angstrom^3")
print(f"  converted: {needed_exposure*pressure_to_pa:.3f} Pa s")
print("every check passed")
```

It prints:

```
Mean chord / diameter: 1.0000
Mean square hop / diameter^2: 0.6662
D / (diameter*mean speed): 0.3331
Saturated tube: L/d, crossing fraction simulated, formula
  10  0.1092  0.1176
  20  0.0592  0.0625
  40  0.0315  0.0323
Particle filling: beta, X, L/d simulated, L/d formula
  0.1  100  6.674  7.108
  0.1  400  14.918  15.472
  0.3  100  6.979  7.389
  0.3  400  15.090  15.609
Continuum: inlet, u, L/lam numerical, formula,
  half-coverage depth/lam numerical, formula
  steady 0.20 0.1934 0.1935 0.000 0.000
  steady 5.01 2.8326 2.8343 2.670 2.671
  steady 50.01 9.8975 9.9005 9.737 9.740
  varying 0.20 0.1975 0.1977 0.000 0.000
  varying 5.00 2.8299 2.8324 2.667 2.669
  varying 50.00 9.8961 9.9000 9.735 9.739
Pore diameter: 1000 angstrom
Temperature as energy: 0.040 eV
Molecular mass: 100 atomic mass units
Molecular rest energy: 9.31494e+10 eV
Mouth pressure: 1.00e-10 eV/angstrom^3
Site density: 0.040 angstrom^-2
Initial sticking probability: 0.010
Collision diameter: 7.0 angstrom
Mean speed: 3.1350e+12 angstrom/s
Gas density: 2.500e-09 angstrom^-3
Impingement: 1959.34 angstrom^-2 s^-1
Diffusivity: 1.0450e+15 angstrom^2/s
Mean free path: 1.837e+06 angstrom
Stored gas / wall capacity scale: 1.563e-05
Penetration length lam: 5773.5 angstrom
Pulse s, exposure eV s/angstrom^3, X, u inside mouth
  then root-law L, corrected L, half-coverage depth (angstrom),
  local exponent, captured fraction
  0.001 1.00e-13 49.0 0.442
    5715 2378 0 0.938 0.1821
  0.010 1.00e-12 489.8 4.589
    18071 15489 14541 0.646 0.0817
  0.100 1.00e-11 4898.4 47.866
    57145 55896 54968 0.516 0.0236
  0.400 4.00e-11 19593.4 193.668
    114290 113334 112405 0.506 0.0117
  1.600 1.60e-10 78373.8 779.182
    228581 227769 226841 0.502 0.0058
0.4 s pulse, corrected depth: 11.333 micrometre
0.4 s pulse, exposure: 6.409 Pa s
X for L/d = 100: 15300.0
  diffusion, mouth, sticking terms: 15000.0 200.0 100.0
Exposure for that depth: 3.1235e-11 eV s/angstrom^3
  converted: 5.004 Pa s
every check passed
```
